\section*{Thickness Error on a Rotating Wafer in Molecular-Beam Epitaxy}

\section{Problem}

In molecular-beam epitaxy a cell set at an angle to the wafer delivers more material to the near side than to the far side. Rotating the wafer carries each point away from the centre alternately through high and low flux. Consider a point whose local growth rate is
\begin{equation}
G(t)=G_0\left[1+e\cos(2\pi f t+\phi)\right],\qquad 0\le e\le 1 .
\label{eq:rate}
\end{equation}
Here $G_0$ is the rate at that point averaged over one turn, $f$ is the constant rotation frequency, and $e$ is the relative modulation amplitude (not the base of logarithms). The angle $\phi$ is the azimuth of the point when the shutter opens at $t=0$, measured from the direction of largest flux. The condition $e\le1$ keeps the rate from becoming negative.

The shutter closes at $T=N/f$, where the number of turns $N>0$ need not be an integer. Assume that all arriving material that controls the growth is incorporated where it lands, that the shutter acts instantly, and that the cell is steady. Define the relative thickness error with respect to the mean thickness at the same point,
\begin{equation}
\delta=\frac{h-G_0T}{G_0T},\qquad h=\int_0^T G(t)\,dt .
\label{eq:def}
\end{equation}

\begin{enumerate}
\item Show that $|\delta|\le e/(\pi N)$, and that $\delta=0$ for integer $N$. When is the bound reached?
\item At fixed rotation speed, how does the largest error in nanometres depend on the number of turns?
\item The cell is a point source at distance $L$ from the wafer centre. It is aimed at the centre, its direction makes an angle $\alpha$ with the wafer normal, and its emission follows the cosine law. Find $e$ at a small radius $r$.
\item A GaAs layer of 8 nm at the wafer centre is grown at 1 $\mu$m/h, with rotation at 10 rpm. Take $L=250$ mm, $\alpha=30^\circ$ and $r=37.5$ mm, the edge of a 75 mm wafer. Find the largest azimuthal error at the edge, where it occurs, and a change of speed that removes it in this model.
\end{enumerate}

\section{Hints}

\begin{enumerate}
\item Integrate the cosine first, then turn the difference of two sines into a product. One factor will depend on the duration alone.
\item Multiply the relative error by $G_0T$ before taking the largest value.
\item The flux on the wafer contains an emission cosine, an incidence cosine and an inverse square of distance. Divide by its value at the centre and keep terms linear in $r/L$.
\item Ask which part of the last turn is missing, and which point would have faced the cell during it.
\end{enumerate}

\section{Solution}

\subsection{The error and its bound}

Inserting \eqref{eq:rate} in the integral for $h$ gives
\begin{align}
h&=G_0T+G_0e\int_0^T\cos(2\pi ft+\phi)\,dt\nonumber\\
&=G_0T+\frac{G_0e}{2\pi f}\left[\sin(2\pi fT+\phi)-\sin\phi\right].
\end{align}
The factor $1/(2\pi f)$ comes from integrating the cosine with respect to time. Subtract $G_0T$, divide by $G_0T$, and use $fT=N$:
\begin{equation}
\delta=\frac{e}{2\pi N}\left[\sin(2\pi N+\phi)-\sin\phi\right].
\end{equation}
Now apply
\begin{equation}
\sin A-\sin B=2\sin\frac{A-B}{2}\cos\frac{A+B}{2}
\end{equation}
with $A=2\pi N+\phi$ and $B=\phi$. Half the difference is $\pi N$ and half the sum is $\pi N+\phi$. The factor 2 cancels the 2 in the denominator, so
\begin{equation}
\delta=\frac{e\,\sin(\pi N)\cos(\pi N+\phi)}{\pi N}.
\label{eq:delta}
\end{equation}
The cosine has magnitude at most one, and so does the sine. Taking these bounds in turn,
\begin{equation}
|\delta|\le\frac{e|\sin\pi N|}{\pi N}\le\frac{e}{\pi N}.
\label{eq:bound}
\end{equation}
The first bound is the largest error around a circle of given radius, for a known duration. The second holds when the duration is not known to a fraction of a turn.

If $N$ is a positive integer, $\sin\pi N=0$ and the error vanishes at every azimuth. For $e>0$, the outer bound is reached when both trigonometric factors have magnitude one. The sine requires half-integer $N$. The cosine then selects two opposite azimuths, those with $\cos(\pi N+\phi)=\pm1$.

Replacing $\phi$ by $\phi+\pi$ reverses the sign of \eqref{eq:delta}. Opposite points at the same radius therefore have opposite errors, and the difference between the thickest and thinnest points on the circle is $2e|\sin\pi N|/(\pi N)$. This can reach twice the bound on a single error.

Two limits help in reading the formula. For a very short deposition, $\sin(\pi N)/(\pi N)\to1$ and $\delta\to e\cos\phi$: the wafer has hardly moved, and the layer copies the instantaneous flux. The bound $e/(\pi N)$ is then correct but weak, because $|\sin x|\le x$ already gives $|\delta|\le e$. Near a whole number of turns, write $N=n+\eta$ with integer $n\ge1$ and $|\eta|\ll1$. Then $|\sin\pi N|=|\sin\pi\eta|\approx\pi|\eta|$, and
\begin{equation}
|\delta|\lesssim\frac{e|\eta|}{N}.
\label{eq:near}
\end{equation}
A small miss in the turn count thus leaves an error proportional to the miss.

\subsection{The error in nanometres}

Multiplying \eqref{eq:delta} by $G_0T=G_0N/f$ cancels $N$ in the denominator:
\begin{equation}
h-G_0T=\frac{eG_0}{\pi f}\sin(\pi N)\cos(\pi N+\phi),
\qquad |h-G_0T|\le\frac{eG_0}{\pi f}.
\label{eq:absolute}
\end{equation}
At fixed speed and rate this bound on the absolute error does not depend on the number of turns, and every half-integer $N$ reaches it. Each whole turn contributes its mean thickness, and the unfinished turn alone leaves an error. For the same unfinished fraction of a turn, a longer deposition has a smaller relative error, because the same leftover is compared with a thicker layer. Faster rotation lowers the absolute bound, because less material arrives during one turn.

\subsection{The amplitude from the source geometry}

Put the wafer in the plane $z=0$. Let the source be at $\mathbf S=L(\sin\alpha,0,\cos\alpha)$ and the wafer point at $\mathbf P=r(\cos\psi,\sin\psi,0)$. The angle $\psi$ is the current azimuth, equal to $2\pi ft+\phi$ for steady rotation. The squared distance is
\begin{equation}
d^2=|\mathbf P-\mathbf S|^2=L^2+r^2-2Lr\sin\alpha\cos\psi .
\end{equation}
The emission angle is measured from the cell axis, whose direction is $-\mathbf S/L$, and the incidence angle from the wafer normal. Their cosines are
\begin{equation}
\cos\theta_{\rm e}=\frac{(\mathbf P-\mathbf S)\cdot(-\mathbf S/L)}{d}
=\frac{L-r\sin\alpha\cos\psi}{d},\qquad
\cos\theta_{\rm i}=\frac{L\cos\alpha}{d}.
\end{equation}
The flux is proportional to $\cos\theta_{\rm e}\cos\theta_{\rm i}/d^2$. At the centre this expression equals $\cos\alpha/L^2$. With $u=(r/L)\sin\alpha\cos\psi$, the ratio of the two is
\begin{equation}
\frac{F(r,\psi)}{F(0)}
=\frac{L^3(L-r\sin\alpha\cos\psi)}{d^4}
=\frac{1-u}{(1-2u+r^2/L^2)^2}.
\label{eq:flux}
\end{equation}
To first order in $r/L$ the term $r^2/L^2$ is dropped and $(1-2u)^{-2}\approx1+4u$. Hence
\begin{equation}
\frac{F(r,\psi)}{F(0)}\approx(1-u)(1+4u)\approx1+3u,
\qquad e\approx\frac{3r\sin\alpha}{L}.
\label{eq:smallr}
\end{equation}
The shorter distance contributes $+4u$, counting the distances inside both cosines. The numerator of the emission cosine contributes $-u$.

\subsection{The 8 nm layer}

The small-radius result gives $e\approx3(37.5)(0.5)/250=0.225$. The full expression \eqref{eq:flux}, with $e$ taken as its first harmonic divided by its turn average, gives $e=0.220$. The estimate is about 2.5\% too high at the edge.

The centre rate is $1000/3600=0.278$ nm/s, so the growth time and turn count are
\begin{equation}
T=\frac{8}{0.2778}=28.8\ {\rm s},\qquad
N=\frac{10}{60}\times28.8=4.80 .
\end{equation}
The outer bound is $0.2196/(4.80\pi)=1.46\%$. Since $|\sin(4.8\pi)|=0.588$, the largest error for this duration is
\begin{equation}
|\delta|_{\max}=1.456\%\times0.588=0.86\% .
\end{equation}
The mean edge thickness is 7.82 nm, so this error is 0.067 nm. The thickest and thinnest edge points differ by 1.71\% of that mean. These values keep only the first harmonic of the flux. The full point-source flux gives a largest error of 0.93\%, or 0.073 nm, at the thinnest point, as Variation 1 explains.

The thinnest point has $\phi=36^\circ$ and the thickest has $\phi=216^\circ$. The missing part of the fifth turn explains these angles. It covers 0.2 turn, or $72^\circ$. A point that starts at $36^\circ$ stops at $324^\circ$ and misses the arc from $-36^\circ$ to $36^\circ$, which is centred on the largest flux. The opposite point misses the arc centred on the smallest modulated flux.

Keep the growth time at 28.8 s and change the speed. Five turns require $5\times60/28.8=10.42$ rpm, and the azimuthal error then vanishes in this model. Slowing to 9.38 rpm gives 4.5 turns and an error of 1.55\%. For the full point-source flux, this reduction in speed of about 6\% raises the largest error from 0.93\% to 1.55\%, because it moves the end of growth to half a turn.

At 10 rpm the absolute bound \eqref{eq:absolute} is
\begin{equation}
\frac{eG_0}{\pi f}=\frac{0.2196\times0.2715\ {\rm nm/s}}{\pi\times(10/60)\ {\rm s^{-1}}}=0.114\ {\rm nm},
\end{equation}
where 0.2715 nm/s is the mean edge rate. This is 0.40 of a GaAs monolayer of 0.283 nm. It describes a change in mean coverage, not a complete extra atomic plane. For a 1 $\mu$m layer at the same speed and rate, $N=600$ and the relative bound falls to 0.012\%.

\subsection{Comparison with a real growth run}

A GaAs rate near 1 $\mu$m/h, rotation near 10 rpm and a substrate near 853 K are rough typical conditions. The point source is an idealization: a real crucible has a finite opening and its own angular emission. For a cell aimed at the wafer centre, a moderately narrower angular emission changes $e$ only slightly: emission proportional to the fourth power of the cosine, for example, gives $e=0.216$ instead of 0.220 at the edge. A much narrower beam matters more (the thirtieth power gives $e=0.184$), and so does the aim: with the fourth power, moving the aim point 20 mm from the centre toward or away from the cell gives $e=0.25$ or $0.18$. The single-harmonic error \eqref{eq:delta} changes in proportion to $e$. Other effects on the thickness, some larger and some smaller than the error of the unfinished turn, are:
\begin{itemize}
\item \emph{Radial profile.} For cosine emission the mean flux at the edge is 2.27\% below that at the centre. This figure depends more strongly on the emission law than $e$ does: for the fourth power of the cosine it is 5.1\%. Rotation averages over azimuth at fixed radius and leaves this difference, even at integer $N$.
\item \emph{Flux transient.} Suppose that the flux starts 5\% high when the shutter opens and that the excess decays exponentially with a time constant of 60 s, both rough values. The layer gains about 4\% in mean thickness. The cancellation over five turns is also spoiled, but the azimuthal remainder is only about 0.013\%.
\item \emph{Shutter timing.} A delay of 0.1 s in closing adds $0.1/28.8=0.35\%$ to the mean thickness. At 10.42 rpm it adds 0.017 turn, and \eqref{eq:near} gives an azimuthal error of $0.2196\times0.0174/5.017=0.076\%$ for the first harmonic. The full point-source flux gives 0.084\%.
\item \emph{Gallium loss.} A rough pressure of $1.5\times10^{-8}$ Torr over liquid gallium at 853 K would give re-evaporation of 0.36\% of the incorporated flux. The pressure more than doubles for a rise of 20 K and the loss rises with it, so this figure holds near 853 K only. For a given pressure over the liquid this is an upper estimate, because excess arsenic lowers the gallium pressure over GaAs below that over the liquid. A constant loss lowers the mean rate $G_0$ but not the absolute modulation $eG_0$, so $e$ would rise slightly, from 0.2196 to 0.2204 for a loss of this size.
\item \emph{Surface diffusion.} Over a rough diffusion length of 1 $\mu$m the flux changes by a fraction of about $6\times10^{-6}$. Diffusion on this scale cannot level a difference across the wafer.
\end{itemize}
For these numbers, choosing a whole number of turns removes an error below 1\%, while the radial profile and the assumed transient each contribute more. The choice is useful for thin layers when the growth time and speed are reproducible to a small fraction of a turn. The numerical output lists most of the values used here.

\section{Variation 1: a periodic flux that is not sinusoidal}

\emph{Question.} The flux has several harmonics. Does a whole number of turns still remove the azimuthal error?

\emph{Solution.} Write the rate as
\begin{equation}
G=G_0\left[1+\sum_{m\ge1}e_m\cos\bigl(m(2\pi ft+\phi)+\beta_m\bigr)\right],
\end{equation}
with amplitudes $e_m\ge0$ and fixed phases $\beta_m$. Harmonic $m$ completes $mN$ cycles during growth. Its contribution follows from \eqref{eq:delta} on replacing $N$ by $mN$, $e$ by $e_m$ and $\phi$ by $m\phi+\beta_m$. Adding the magnitudes gives
\begin{equation}
|\delta|\le\sum_{m\ge1}\frac{e_m|\sin(\pi mN)|}{\pi mN}.
\end{equation}
If $N$ is an integer, so is every $mN$, and all terms vanish. For the cancellation it is enough that the flux repeats every turn; it need not be sinusoidal.

For the edge point above, $e_2=0.0215$. At $N=4.8$ the second harmonic can add at most
\begin{equation}
\frac{0.0215\times|\sin(9.6\pi)|}{9.6\pi}=0.07\% .
\end{equation}
Integrating the full flux \eqref{eq:flux} over time gives a largest error of 0.93\%, compared with 0.86\% for the sinusoidal part. The single-harmonic model therefore underestimates the error slightly in this case.

\section{Variation 2: uneven rotation}

\emph{Question.} The drive runs slightly faster in one part of each turn. What error remains after a whole number of turns?

\emph{Solution.} Let $\theta$ be the rotor angle and let
\begin{equation}
\frac{d\theta}{dt}=\Omega(1+w\cos\theta),\qquad |w|\ll1 .
\end{equation}
A wafer point at angle $\beta$ from the rotor mark sees the relative modulation $e\cos(\theta+\beta)$ about $G_0$, which here means the rate averaged over angle, not over time. The time spent in $d\theta$ is $d\theta/[\Omega(1+w\cos\theta)]$, and $1/(1+w\cos\theta)\approx1-w\cos\theta$ to first order. The error after any whole number of turns is the time average of the modulation over one turn:
\begin{align}
\delta&\approx e\,\frac{\int_0^{2\pi}\cos(\theta+\beta)(1-w\cos\theta)\,d\theta}
{\int_0^{2\pi}(1-w\cos\theta)\,d\theta}\nonumber\\
&=e\,\frac{-\pi w\cos\beta}{2\pi}=-\frac{ew}{2}\cos\beta .
\end{align}
In the numerator, $\cos(\theta+\beta)$ alone integrates to zero, and $\int_0^{2\pi}\cos(\theta+\beta)\cos\theta\,d\theta=\pi\cos\beta$. For $w>0$ and $\beta=0$ the point moves fastest where the flux is largest. It spends less time there, so its layer is thin and the sign is negative.

With $w=1\%$ and $e=0.2196$ the error at $\beta=0$ is $-0.11\%$. Every turn repeats the same bias, so this error does not fall as $1/N$. Adding whole turns cannot lower it, whereas the error of an unfinished turn is diluted as the layer grows.

\section*{Computed results}
\begin{verbatim}
source distance: 250 mm
source tilt: 30 deg
edge radius: 37.5 mm
edge modulation amplitude e: 0.2196
small-radius estimate of e: 0.2250
centre growth rate: 0.2778 nm/s
centre layer thickness: 8.0 nm
growth time: 28.80 s
rotation speed: 10.0 rpm
number of turns N: 4.80
mean edge growth rate: 0.2715 nm/s
mean edge thickness: 7.819 nm
bound e/(pi N): 1.456 %
worst error at this N: 0.856 %
worst error at this N: 0.0669 nm
azimuth of thickest point: 216.0 deg
azimuth of thinnest point: 36.0 deg
thickest minus thinnest: 1.712 %
same time, N = 4.5: speed 9.375 rpm, worst error 1.553 %
same time, N = 4.8: speed 10.000 rpm, worst error 0.856 %
same time, N = 5.0: speed 10.417 rpm, worst error 0.000 %
absolute bound at 10 rpm: 0.1139 nm
GaAs monolayer: 0.2825 nm
absolute bound / monolayer: 0.403
1 um layer, number of turns: 600
1 um layer, bound e/(pi N): 0.0117 %
second harmonic amplitude: 0.0215
worst error with all harmonics: 0.928 %
edge mean flux relative to centre: -2.27 %
shutter delay: 0.1 s
delay, added thickness: 0.347 %
delay, azimuthal error near N = 5: 0.076 %
flux overshoot: 5 %, decay 60 s
overshoot, common excess: 3.97 %
overshoot, azimuthal error at N = 5: 0.0133 %
speed ripple w: 1 %
ripple error at any integer N: -0.110 %
substrate temperature: 853 K
Ga pressure over liquid Ga: 1.5e-08 Torr
Ga re-evaporation / incorporation: 0.36 %
e after constant Ga loss: 0.2204
surface diffusion length: 1 um
relative flux change over that length: 5.9e-06
\end{verbatim}
